# Staging coordinates, masses and force recursion for the ring polymer: verification in Python

```python
# Result under test: for a ring polymer of P beads x_1..x_P (x_{P+1} = x_1),
#   u_1 = x_1,  u_k = x_k - ((k-1) x_{k+1} + x_1)/k   (k = 2..P)
# turns the spring energy sum_k m w^2 (x_k - x_{k+1})^2 / 2 into
#   sum_{k>=2} m_k w^2 u_k^2 / 2  with  m_k = k m/(k-1),
# and potential forces f_l on beads become staging forces
#   F_1 = sum_l f_l,  F_k = f_k + (k-2)/(k-1) F_{k-1}   (k >= 2).
# m: particle mass, beta: inverse temperature, w = sqrt(P)/beta (hbar = 1).
# The potential enters as (1/P) sum_l V(x_l), V = a x^2/2 + b x^4/4.
# Internal calculations use atomic units; output uses eV and angstrom.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10


def to_staging(x):
    P = len(x)
    u = np.array(x, dtype=float)
    for k in range(2, P + 1):
        u[k - 1] = x[k - 1] - ((k - 1) * x[k % P] + x[0]) / k
    return u


def to_beads(u):
    P = len(u)
    x = np.array(u, dtype=float)
    for k in range(P, 1, -1):
        x[k - 1] = u[k - 1] + ((k - 1) * x[k % P] + x[0]) / k
    return x


def staging_forces(f):
    F = np.array(f, dtype=float)
    F[0] = np.sum(f)
    for k in range(2, len(f) + 1):
        F[k - 1] = f[k - 1] + (k - 2) / (k - 1) * F[k - 2]
    return F


def mass_factors(P):
    k = np.arange(2, P + 1)
    return np.concatenate(([0.0], k / (k - 1)))


def spring_matrix(P):
    difference = np.eye(P) - np.roll(np.eye(P), 1, axis=1)
    return difference.T @ difference


# Model parameters
mass = 2000.0
kT_ev = 0.025
beta = EV / kT_ev
P = 4
a_ev, b_ev = 2.0, 4.0
a = a_ev / EV * ANG**2
b = b_ev / EV * ANG**4
omega = np.sqrt(P) / beta


def V(x):
    return a * x**2 / 2 + b * x**4 / 4


def dV(x):
    return a * x + b * x**3


# Symbolic completion of the square for general k
first, here, after, k = sp.symbols("first here after k", positive=True)
u_sym = here - ((k - 1) * after + first) / k
left = (here - after)**2 + (here - first)**2 / (k - 1)
right = k / (k - 1) * u_sym**2 + (after - first)**2 / k
assert sp.simplify(left - right) == 0

# Transformation, Jacobian, spring Hessian and forces for several ring sizes
rng = np.random.default_rng(7)
for n in (2, 3, 4, 7, 12, 32):
    x = rng.normal(size=n) * 0.3
    u = to_staging(x)
    assert np.allclose(to_beads(u), x, atol=1e-13)
    B = to_beads(np.eye(n))
    closed = np.zeros((n, n))
    closed[:, 0] = 1.0
    for l in range(2, n + 1):
        for j in range(l, n + 1):
            closed[l - 1, j - 1] = (l - 1) / (j - 1)
    assert np.allclose(B, closed, atol=1e-13)
    assert abs(np.linalg.det(B) - 1) < 1e-11
    hessian = B.T @ spring_matrix(n) @ B
    assert np.allclose(hessian, np.diag(mass_factors(n)), atol=1e-11)
    assert abs(np.prod(mass_factors(n)[1:]) - n) < 1e-10
    recursive = staging_forces(-dV(x) / n)
    step = 1e-4
    numeric = np.zeros(n)
    for j in range(n):
        shift = np.zeros(n)
        shift[j] = step
        plus = np.mean(V(to_beads(u + shift)))
        minus = np.mean(V(to_beads(u - shift)))
        numeric[j] = -(plus - minus) / (2 * step)
    # Central differences have truncation and cancellation errors.
    assert np.allclose(recursive, numeric, rtol=1e-6, atol=1e-9)

# One ring configuration
x_ang = np.array([0.10, 0.25, -0.05, 0.15])
x0 = x_ang / ANG
u0 = to_staging(x0)
factors = mass_factors(P)
link_terms = 0.5 * mass * omega**2 * (x0 - np.roll(x0, -1))**2
stage_terms = 0.5 * mass * factors * omega**2 * u0**2
assert np.isclose(link_terms.sum(), stage_terms.sum(), rtol=1e-12)
f0 = -dV(x0) / P
F0 = staging_forces(f0)

# Spring frequencies in units of omega
spread = {}
for n in (4, 32):
    values = np.linalg.eigvalsh(spring_matrix(n))
    freq = np.sqrt(np.clip(values, 0, None))
    formula = np.sort(2 * np.sin(np.pi * np.arange(n) / n))
    assert np.allclose(freq, formula, atol=1e-6)
    B = to_beads(np.eye(n))
    kinetic = mass_factors(n)
    kinetic[0] = 1.0
    staged = eigh(B.T @ spring_matrix(n) @ B, np.diag(kinetic),
                  eigvals_only=True)
    assert abs(staged[0]) < 1e-11
    assert np.allclose(staged[1:], 1, atol=1e-11)
    spread[n] = (freq[1], freq[-1], np.sqrt(staged[1]),
                 np.sqrt(staged[-1]))

# Bead-space road: trace of the transfer matrix
grid = np.linspace(-1.2, 1.2, 401) / ANG
h = grid[1] - grid[0]
distance = grid[:, None] - grid[None, :]


def transfer_result(n):
    potential = V(grid)
    exponent = -mass * n * distance**2 / (2 * beta)
    exponent -= beta * (potential[:, None] + potential[None, :]) / (2 * n)
    kernel = h * np.sqrt(mass * n / (2 * np.pi * beta)) * np.exp(exponent)
    density = np.diag(np.linalg.matrix_power(kernel, n))
    Z = density.sum()
    return Z, np.sum(density * grid**2) / Z


Z_bead, x2_bead = transfer_result(P)

# Staging road: independent Gaussian weights for u_2, u_3, u_4
t = np.arange(-14, 15) * 0.5
w = 0.5 * np.exp(-t**2 / 2) / np.sqrt(2 * np.pi)
sigma = 1 / np.sqrt(beta * mass * factors[1:] * omega**2)
mesh = list(np.meshgrid(*(s * t for s in sigma), indexing="ij"))
weight = w[:, None, None] * w[None, :, None] * w[None, None, :]
u1_grid = np.linspace(-1.2, 1.2, 61) / ANG
h1 = u1_grid[1] - u1_grid[0]
total, moment = 0.0, 0.0
for u1 in u1_grid:
    beads = to_beads(np.array([np.full_like(mesh[0], u1)] + mesh))
    boltzmann = weight * np.exp(-beta * np.mean(V(beads), axis=0))
    total += boltzmann.sum()
    moment += np.sum(boltzmann * np.mean(beads**2, axis=0))
Z_stage = np.sqrt(mass / (2 * np.pi * beta)) * h1 * total
x2_stage = moment / total
assert np.isclose(Z_stage, Z_bead, rtol=1e-7)
assert np.isclose(x2_stage, x2_bead, rtol=1e-7)

# Quantum limit from Hamiltonian diagonalization in a sinc basis
index = np.arange(len(grid))
gap = index[:, None] - index[None, :]
safe_gap = np.where(gap == 0, 1, gap)
sign = np.where(gap % 2 == 0, 1.0, -1.0)
kinetic_matrix = np.where(gap == 0, np.pi**2 / 3, 2 * sign / safe_gap**2)
H = kinetic_matrix / (2 * mass * h**2) + np.diag(V(grid))
energy, states = np.linalg.eigh(H)
thermal = np.exp(-beta * energy)
Z_exact = thermal.sum()
x2_exact = np.sum(thermal * (grid**2 @ states**2)) / Z_exact
Z_64, x2_64 = transfer_result(64)
# Remaining differences are the finite-bead error.
assert np.isclose(Z_64, Z_exact, rtol=3e-3)
assert np.isclose(x2_64, x2_exact, rtol=3e-3)

# Equations of motion: energy error must fall as the square of the step
kinetic_mass = mass * factors
kinetic_mass[0] = mass


def energy_error(dt, steps):
    u = u0.copy()
    velocity = np.zeros(P)

    def force(q):
        return (staging_forces(-dV(to_beads(q)) / P)
                - mass * factors * omega**2 * q)

    def total_energy(q, v):
        x = to_beads(q)
        springs = 0.5 * mass * omega**2 * np.sum((x - np.roll(x, -1))**2)
        return 0.5 * np.sum(kinetic_mass * v**2) + springs + np.mean(V(x))

    start = total_energy(u, velocity)
    current = force(u)
    worst = 0.0
    for _ in range(steps):
        velocity += 0.5 * dt * current / kinetic_mass
        u += dt * velocity
        current = force(u)
        velocity += 0.5 * dt * current / kinetic_mass
        worst = max(worst, abs(total_energy(u, velocity) - start))
    return worst


error_full = energy_error(0.05 / omega, 400)
error_half = energy_error(0.025 / omega, 800)
# Higher-order terms and discrete sampling shift the ratio slightly from 4.
assert 3.8 < error_full / error_half < 4.2


def row(values, digits=5):
    return " ".join(f"{value:.{digits}f}" for value in values)


force_unit = EV / ANG
print(f"mass = {mass:.0f} electron masses; beads P = {P}")
print(f"kT = {kT_ev:.3f} eV")
print(f"a = {a_ev:.1f} eV/angstrom^2; b = {b_ev:.1f} eV/angstrom^4")
print(f"hbar omega_P = {omega * EV:.5f} eV")
print(f"spring constant m omega_P^2 = "
      f"{mass * omega**2 * EV / ANG**2:.5f} eV/angstrom^2")
print("staging masses m_k/m, k=2..4 (no unit):", row(factors[1:]))
print("bead positions x_1..x_4 (angstrom):", row(x_ang))
print("staging coordinates u_1..u_4 (angstrom):", row(u0 * ANG))
print("bead spring terms, links 1..4 (eV):", row(link_terms * EV, 6))
print("staging spring terms, k=2..4 (eV):", row(stage_terms[1:] * EV, 6))
print(f"spring energy from beads = {link_terms.sum() * EV:.6f} eV")
print(f"spring energy from staging = {stage_terms.sum() * EV:.6f} eV")
print("bead forces f_1..f_4 (eV/angstrom):", row(f0 * force_unit, 6))
print("staging forces F_1..F_4 (eV/angstrom):", row(F0 * force_unit, 6))
print("Gaussian widths of u_2..u_4 (angstrom):", row(sigma * ANG))
print(f"Z for P=4, staging quadrature = {Z_stage:.7f} (no unit)")
print(f"Z for P=4, bead transfer matrix = {Z_bead:.7f} (no unit)")
print(f"Z from Hamiltonian = {Z_exact:.7f} (no unit)")
print(f"<x^2> for P=4, staging = {x2_stage * ANG**2:.7f} angstrom^2")
print(f"<x^2> for P=4, transfer = {x2_bead * ANG**2:.7f} angstrom^2")
print(f"<x^2> for P=4, staging = {x2_stage:.6f} bohr^2 (conversion)")
print(f"<x^2> for P=64, transfer = {x2_64 * ANG**2:.7f} angstrom^2")
print(f"<x^2> from Hamiltonian = {x2_exact * ANG**2:.7f} angstrom^2")
print(f"P=4 relative error in <x^2> = "
      f"{100 * (x2_stage / x2_exact - 1):.2f} percent")
for n, (low, high, staged_low, staged_high) in spread.items():
    print(f"P={n}, equal bead masses: lowest nonzero, highest "
          f"frequency = {low:.5f}, {high:.5f} omega_P")
    print(f"P={n}, highest/lowest nonzero = {high / low:.3f} (no unit)")
    print(f"P={n}, staging masses: lowest nonzero, highest "
          f"frequency = {staged_low:.5f}, {staged_high:.5f} omega_P")
print(f"Verlet energy error, step 0.05/omega_P = {error_full * EV:.4e} eV")
print(f"Verlet energy error, step 0.025/omega_P = {error_half * EV:.4e} eV")
print(f"energy-error ratio = {error_full / error_half:.3f} (no unit)")
print("success")
```

Printed output:

```
mass = 2000 electron masses; beads P = 4
kT = 0.025 eV
a = 2.0 eV/angstrom^2; b = 4.0 eV/angstrom^4
hbar omega_P = 0.05000 eV
spring constant m omega_P^2 = 0.65617 eV/angstrom^2
staging masses m_k/m, k=2..4 (no unit): 2.00000 1.50000 1.33333
bead positions x_1..x_4 (angstrom): 0.10000 0.25000 -0.05000 0.15000
staging coordinates u_1..u_4 (angstrom): 0.10000 0.22500 -0.18333 0.05000
bead spring terms, links 1..4 (eV): 0.007382 0.029528 0.013123 0.000820
staging spring terms, k=2..4 (eV): 0.033219 0.016541 0.001094
spring energy from beads = 0.050853 eV
spring energy from staging = 0.050853 eV
bead forces f_1..f_4 (eV/angstrom): -0.051000 -0.140625 0.025125 -0.078375
staging forces F_1..F_4 (eV/angstrom): -0.244875 -0.140625 -0.045187 -0.108500
Gaussian widths of u_2..u_4 (angstrom): 0.13802 0.15937 0.16904
Z for P=4, staging quadrature = 0.1807959 (no unit)
Z for P=4, bead transfer matrix = 0.1807959 (no unit)
Z from Hamiltonian = 0.1696152 (no unit)
<x^2> for P=4, staging = 0.0198561 angstrom^2
<x^2> for P=4, transfer = 0.0198561 angstrom^2
<x^2> for P=4, staging = 0.070907 bohr^2 (conversion)
<x^2> for P=64, transfer = 0.0215911 angstrom^2
<x^2> from Hamiltonian = 0.0215990 angstrom^2
P=4 relative error in <x^2> = -8.07 percent
P=4, equal bead masses: lowest nonzero, highest frequency = 1.41421, 2.00000 omega_P
P=4, highest/lowest nonzero = 1.414 (no unit)
P=4, staging masses: lowest nonzero, highest frequency = 1.00000, 1.00000 omega_P
P=32, equal bead masses: lowest nonzero, highest frequency = 0.19603, 2.00000 omega_P
P=32, highest/lowest nonzero = 10.202 (no unit)
P=32, staging masses: lowest nonzero, highest frequency = 1.00000, 1.00000 omega_P
Verlet energy error, step 0.05/omega_P = 8.1003e-05 eV
Verlet energy error, step 0.025/omega_P = 2.0251e-05 eV
energy-error ratio = 4.000 (no unit)
success
```
